# The Pi Orbitals of an Amidinate and Their Nitrogen-Localised Nonbonding Combination: a numerical check

```python
# Result under test: the three pi orbitals of an amidinate N-C-N unit.
# Basis order (N1, C, N2), orthonormal unless an overlap is stated.
# a_n, a_c : nitrogen and carbon site energies;  D = a_c - a_n
# t : C-N coupling strength (matrix element -t);  R = sqrt(D^2/4 + 2 t^2)
# Levels: a_n + D/2 - R, a_n, a_n + D/2 + R.
# The middle orbital is (N1 - N2)/sqrt(2), with no carbon amplitude.
# Four pi electrons fill the two lower orbitals. Energies are in rydberg.
import numpy as np
from scipy.linalg import eigh
from scipy.constants import physical_constants

RY_EV = physical_constants["Rydberg constant times hc in eV"][0]


def matrix(a_n, a_c, t, d=0.0, g=0.0, t_right=None):
    """d splits the nitrogen energies, -g is the N-N coupling."""
    t2 = t if t_right is None else t_right
    return np.array([[a_n + d, -t, -g],
                     [-t, a_c, -t2],
                     [-g, -t2, a_n - d]])


def orbitals(h, overlap=None):
    """Levels and orbitals (columns), first amplitude made positive."""
    e, v = eigh(h, overlap)
    return e, v * np.sign(v[0])


def density(v, occupations=(2, 2, 0)):
    return (v * np.array(occupations)) @ v.T


def total_energy(a_n, a_c, t):
    return 2 * np.sum(np.linalg.eigvalsh(matrix(a_n, a_c, t))[:2])


def closed_form(a_n, a_c, t):
    D = a_c - a_n
    R = np.sqrt(D**2 / 4 + 2 * t**2)
    theta = 0.5 * np.arctan2(np.sqrt(2) * t / R, D / (2 * R))
    c, s, r2 = np.cos(theta), np.sin(theta), np.sqrt(2)
    levels = np.array([a_n + D / 2 - R, a_n, a_n + D / 2 + R])
    vectors = np.array([[c / r2, 1 / r2, s / r2],
                        [s, 0.0, -c],
                        [c / r2, -1 / r2, s / r2]])
    return D, R, theta, levels, vectors


# Closed forms against diagonalization, for both signs of D
rng = np.random.default_rng(7)
for _ in range(200):
    an, ac = rng.uniform(-1.2, -0.3, 2)
    tt = rng.uniform(0.05, 0.4)
    D, R, theta, levels, vectors = closed_form(an, ac, tt)
    e, v = orbitals(matrix(an, ac, tt))
    assert np.allclose(e, levels, atol=1e-12)
    assert np.allclose(v, vectors, atol=1e-10)
    P = density(v)
    assert np.isclose(P[1, 1], 1 - D / (2 * R), atol=1e-10)
    assert np.isclose(P[0, 0], 1.5 + D / (4 * R), atol=1e-10)
    assert np.isclose(P[0, 1], tt / R, atol=1e-10)
    # populations and bond order also from finite energy differences
    h = 1e-5
    slope_c = (total_energy(an, ac + h, tt)
               - total_energy(an, ac - h, tt)) / (2 * h)
    slope_t = (total_energy(an, ac, tt + h)
               - total_energy(an, ac, tt - h)) / (2 * h)
    assert np.isclose(slope_c, 1 - D / (2 * R), atol=1e-6)
    assert np.isclose(slope_t, -4 * tt / R, atol=1e-6)
    # gain over one localized C=N bond plus one nitrogen lone pair
    pair = np.linalg.eigvalsh(np.array([[an, -tt], [-tt, ac]]))[0]
    gain = 2 * pair + 2 * an - total_energy(an, ac, tt)
    assert np.isclose(gain, 2 * (R - np.sqrt(D**2 / 4 + tt**2)), atol=1e-11)

# Worked example: round model parameters
a_n, a_c, t = -0.90, -0.75, 0.20
D, R, theta, levels, vectors = closed_form(a_n, a_c, t)
e, v = orbitals(matrix(a_n, a_c, t))
P = density(v)
localized = (2 * np.linalg.eigvalsh(np.array([[a_n, -t], [-t, a_c]]))[0]
             + 2 * a_n)
gain = localized - total_energy(a_n, a_c, t)

# Removing one electron from the middle orbital, orbitals held fixed
P_ion = density(v, (2, 1, 0))
assert np.isclose(P_ion[1, 1], P[1, 1], atol=1e-12)
assert np.isclose(P_ion[0, 1], P[0, 1], atol=1e-12)
assert np.isclose(P[0, 0] - P_ion[0, 0], 0.5, atol=1e-12)

# Unequal C-N couplings keep a carbon node at the nitrogen energy
# if the nitrogen energies are equal and there is no N-N coupling
t_right = 0.15
e_u, v_u = orbitals(matrix(a_n, a_c, t, t_right=t_right))
expected = np.array([t_right, 0.0, -t]) / np.hypot(t, t_right)
assert np.isclose(e_u[1], a_n, atol=1e-12)
assert np.allclose(v_u[:, 1], expected, atol=1e-10)

# Equal C-N overlaps leave the middle orbital and its energy unchanged
S = np.array([[1, 0.2, 0], [0.2, 1, 0.2], [0, 0.2, 1]])
e_s, v_s = orbitals(matrix(a_n, a_c, t), S)
assert np.isclose(e_s[1], a_n, atol=1e-12)
assert np.allclose(v_s[:, 1], vectors[:, 1], atol=1e-10)
assert abs(e_s[0] - e[0]) > 1e-3  # the bonding level does change

# Unequal nitrogen energies: leading-order carbon amplitude and shift
small = 1e-3
e_d, v_d = orbitals(matrix(a_n, a_c, t, d=small))
assert np.isclose(v_d[1, 1], small / (np.sqrt(2) * t), rtol=1e-2)
assert np.isclose(e_d[1] - a_n, small**2 * D / (2 * t**2), rtol=1e-3)
d = 0.02
e_d, v_d = orbitals(matrix(a_n, a_c, t, d=d))

# Direct N-N coupling: levels, and the upper limit on g for staying in
# the middle (negative g has a limit of its own, -t^2/g_limit)
g = 0.02
e_g, v_g = orbitals(matrix(a_n, a_c, t, g=g))
mean = (a_n - g + a_c) / 2
root = np.sqrt((D + g)**2 / 4 + 2 * t**2)
assert np.allclose(e_g, [mean - root, a_n + g, mean + root], atol=1e-12)
assert np.allclose(v_g[:, 1], vectors[:, 1], atol=1e-10)
g_limit = (D + np.sqrt(D**2 + 4 * t**2)) / 2
for factor, place in ((0.99, 1), (1.01, 2)):
    _, v_x = orbitals(matrix(a_n, a_c, t, g=factor * g_limit))
    assert np.argmin(np.abs(v_x[1])) == place

print(f"nitrogen site energy a_N = {a_n:.2f} Ry")
print(f"carbon site energy a_C = {a_c:.2f} Ry")
print(f"C-N coupling strength t = {t:.2f} Ry")
print(f"site energy difference D = {D:.2f} Ry")
print(f"root R = {R:.5f} Ry")
print(f"mixing angle theta = {np.degrees(theta):.3f} degrees")
for k, name in enumerate(("bonding", "nonbonding", "antibonding")):
    print(f"{name} level E{k+1} = {e[k]:.5f} Ry = {e[k]*RY_EV:.3f} eV")
    amp = v[:, k] + 0.0
    amp[np.abs(amp) < 1e-12] = 0.0
    print(f"  amplitudes N1, C, N2 = {amp[0]:.4f}, {amp[1]:.4f}, {amp[2]:.4f}")
print(f"gap E2 - E1 = {e[1]-e[0]:.5f} Ry")
print(f"gap E3 - E2 = {e[2]-e[1]:.5f} Ry = {(e[2]-e[1])*RY_EV:.3f} eV")
print(f"carbon weight in bonding orbital = {v[1,0]**2:.4f}")
print(f"pi population of carbon = {P[1,1]:.4f} electrons")
print(f"pi population of each nitrogen = {P[0,0]:.4f} electrons")
print(f"net pi charge of carbon = {1-P[1,1]:+.4f} e")
print(f"net pi charge of each nitrogen = {1-P[0,0]:+.4f} e")
print(f"C-N pi bond order = {P[0,1]:.4f}")
print(f"total pi energy = {total_energy(a_n, a_c, t):.5f} Ry")
print(f"localized reference energy = {localized:.5f} Ry")
print(f"delocalization gain = {gain:.5f} Ry = {gain*RY_EV:.3f} eV")
print("Carbon site energy varied, a_N and t fixed:")
for ac in (-0.90, -0.75, -0.60, -0.30):
    ee, vv = orbitals(matrix(a_n, ac, t))
    PP = density(vv)
    print(f"  a_C = {ac:.2f} Ry: E1, E2, E3 = {ee[0]:.4f}, {ee[1]:.4f}, "
          f"{ee[2]:.4f} Ry; q_C = {PP[1,1]:.4f}; p = {PP[0,1]:.4f}")
print(f"Nitrogen energies a_N +/- d with d = {d:.2f} Ry:")
print(f"  middle level = {e_d[1]:.6f} Ry, shift = {e_d[1]-a_n:.6f} Ry")
print(f"  leading-order shift = {d**2*D/(2*t**2):.6f} Ry")
print(f"  carbon amplitude = {v_d[1,1]:.5f}, weight = {v_d[1,1]**2:.5f}")
print(f"  leading-order carbon amplitude = {d/(np.sqrt(2)*t):.5f}")
print(f"N-N coupling strength g = {g:.2f} Ry:")
print(f"  levels = {e_g[0]:.5f}, {e_g[1]:.5f}, {e_g[2]:.5f} Ry")
print(f"  largest g with nonbonding level in the middle = {g_limit:.4f} Ry")
print("every check passed")
```

Output:

```
nitrogen site energy a_N = -0.90 Ry
carbon site energy a_C = -0.75 Ry
C-N coupling strength t = 0.20 Ry
site energy difference D = 0.15 Ry
root R = 0.29262 Ry
mixing angle theta = 37.574 degrees
bonding level E1 = -1.11762 Ry = -15.206 eV
  amplitudes N1, C, N2 = 0.5604, 0.6098, 0.5604
nonbonding level E2 = -0.90000 Ry = -12.245 eV
  amplitudes N1, C, N2 = 0.7071, 0.0000, -0.7071
antibonding level E3 = -0.53238 Ry = -7.243 eV
  amplitudes N1, C, N2 = 0.4312, -0.7926, 0.4312
gap E2 - E1 = 0.21762 Ry
gap E3 - E2 = 0.36762 Ry = 5.002 eV
carbon weight in bonding orbital = 0.3718
pi population of carbon = 0.7437 electrons
pi population of each nitrogen = 1.6282 electrons
net pi charge of carbon = +0.2563 e
net pi charge of each nitrogen = -0.6282 e
C-N pi bond order = 0.6835
total pi energy = -4.03523 Ry
localized reference energy = -3.87720 Ry
delocalization gain = 0.15803 Ry = 2.150 eV
Carbon site energy varied, a_N and t fixed:
  a_C = -0.90 Ry: E1, E2, E3 = -1.1828, -0.9000, -0.6172 Ry; q_C = 1.0000; p = 0.7071
  a_C = -0.75 Ry: E1, E2, E3 = -1.1176, -0.9000, -0.5324 Ry; q_C = 0.7437; p = 0.6835
  a_C = -0.60 Ry: E1, E2, E3 = -1.0702, -0.9000, -0.4298 Ry; q_C = 0.5315; p = 0.6247
  a_C = -0.30 Ry: E1, E2, E3 = -1.0123, -0.9000, -0.1877 Ry; q_C = 0.2724; p = 0.4851
Nitrogen energies a_N +/- d with d = 0.02 Ry:
  middle level = -0.899255 Ry, shift = 0.000745 Ry
  leading-order shift = 0.000750 Ry
  carbon amplitude = 0.07039, weight = 0.00495
  leading-order carbon amplitude = 0.07071
N-N coupling strength g = 0.02 Ry:
  levels = -1.13034, -0.88000, -0.53966 Ry
  largest g with nonbonding level in the middle = 0.2886 Ry
every check passed
```
